# Gas heat transfer behind a GaAs wafer: limits and scaling

**Lecturer:** A GaAs wafer rests on the mesas of an AlN chuck, and hydrogen fills the gap of height $d$ between them. Let the back of the wafer be at $T_1$ and the chuck face at $T_2$. The gas carries a heat flux $q$, counted positive from wafer to chuck, and $h$ is defined by $q=h\,(T_1-T_2)$. The result to examine is

$$h=\frac{\kappa}{d+g_1+g_2},\qquad \frac1h=\frac d\kappa+\frac1{h_{\rm fm}} .$$

Here $\kappa$ is the conductivity of the gas, $g_1,g_2$ are the jump lengths of the two walls, and $h_{\rm fm}$ is the coefficient without collisions in the gap. The premises are parallel faces, a dilute gas at rest, a steady state, and $|T_1-T_2|$ small against the mean temperature $T$. Heat through the mesas and by radiation is not counted in $h$.

## What dimensions alone give

**Student:** You have many parameters there. Can anything be said before a model is chosen?

**Lecturer:** Yes. Let collisions enter through $\kappa$, and let the molecular mass $m$ and Boltzmann's constant $k$ enter through the ratio $k/m$. This ratio sets the thermal speed $\sqrt{kT/m}$ and the heat capacity per mass. The dimensional quantities are then $h,\kappa,d,p,k/m,T$.

**Student:** Six quantities and four base dimensions: mass, length, time, temperature. So two groups?

**Lecturer:** Two, because the dimensions of $\kappa,d,p,T$ are independent, which makes the rank four. The groups can be chosen as

$$\mathrm{Nu}=\frac{hd}{\kappa},\qquad \Pi=\frac{p\,d}{\kappa}\sqrt{\frac{k}{mT}} .$$

Hence $\mathrm{Nu}=F(\Pi)$, where $F$ may also depend on pure numbers such as the accommodation coefficients and the heat capacity ratio $\gamma$. If $h$ is independent of $d$ and $\kappa$, then $F\propto\Pi$ and $h\propto p\sqrt{k/(mT)}$. If $h$ is independent of $p$, then $F$ is constant and $h\propto\kappa/d$.

**Student:** That gives the two ends, but neither the prefactors nor the place where they meet.

## A model that fixes the function

**Lecturer:** For those we follow two streams of molecules. One moves towards the chuck with temperature $u$, the other towards the wafer with temperature $v$. No net mass flows, so both have the same molecular flux, to leading order in the temperature difference

$$\Gamma=\frac{p}{\sqrt{2\pi mkT}} .$$

**Student:** And each molecule carries $\tfrac32kT$ of translational energy?

**Lecturer:** A molecule crossing a plane carries $2kT$ on average, because fast molecules cross more often. The average over the flux has the weight $c^3e^{-c^2}$ in the scaled speed $c$, and the mean of $c^2$ with that weight is 2. Add $\zeta kT/2$ for $\zeta$ classical internal degrees of freedom. With $\gamma=(5+\zeta)/(3+\zeta)$ we have $4+\zeta=(\gamma+1)/(\gamma-1)$, so

$$q=Cp\,(u-v),\qquad C=\frac{\gamma+1}{\gamma-1}\sqrt{\frac{k}{8\pi mT}} .$$

**Student:** Now you need collisions.

**Lecturer:** Let the streams exchange energy over a length $\ell$. With $x$ measured from the wafer,

$$\frac{du}{dx}=\frac{dv}{dx}=-\frac{u-v}{\ell}.$$

The difference $u-v$ is constant, as energy conservation demands. The mean temperature $(u+v)/2$ has the slope $-q/(Cp\,\ell)$, and comparison with Fourier's law gives

$$\kappa=Cp\,\ell .$$

**Student:** So the conductivity rises with pressure, since $p$ stands there?

**Lecturer:** At fixed $T$, binary collisions make $\ell$ inversely proportional to density, and hence to $p$. The product $p\,\ell$ is fixed, and $\kappa$ does not depend on pressure.

The walls supply two more conditions. An accommodation coefficient $a_i$, with $0<a_i\le1$, is the fraction of the possible energy change that a stream undergoes at wall $i$. We take the same fraction for translational and internal energy:

$$u-v=a_1(T_1-v)\ \text{ at the wafer},\qquad u-v=a_2(u-T_2)\ \text{ at the chuck}.$$

**Student:** I would add two wall resistances and get $1/a_1+1/a_2$. Where does a minus one come from?

**Lecturer:** Write $D=u-v$. The conditions give $T_1-v(0)=D/a_1$ and $u(d)-T_2=D/a_2$. Their sum contains $u(d)-v(0)=D-Dd/\ell$ in addition to $T_1-T_2$. Take it away:

$$T_1-T_2=D\left(\frac1{a_1}+\frac1{a_2}-1+\frac d\ell\right).$$

The minus one removes a stream difference that the two wall terms count twice. With $q=CpD$ we obtain

$$h_{\rm fm}=a_{\rm eff}\,Cp,\qquad \frac1{a_{\rm eff}}=\frac1{a_1}+\frac1{a_2}-1,\qquad \frac1h=\frac d\kappa+\frac1{h_{\rm fm}} .$$

**Student:** And the jumps?

**Lecturer:** The wafer temperature exceeds the mean gas temperature beside it by $D/a_1-D/2$. Divide by the size of the gradient, $D/\ell$, and treat the chuck in the same way:

$$g_i=\frac{2-a_i}{2a_i}\,\ell,\qquad g_1+g_2=\frac{\ell}{a_{\rm eff}}=\frac{\kappa}{h_{\rm fm}} .$$

The two forms of $h$ are therefore the same statement.

## One variable, two regimes

**Lecturer:** Define $X=h_{\rm fm}d/\kappa=a_{\rm eff}d/\ell$. This is the group $\Pi$ times pure numbers, and

$$\mathrm{Nu}=\frac{X}{1+X}.$$

For small $X$ the expansion gives $h=h_{\rm fm}(1-X+\dots)$. For large $X$ it gives $h=(\kappa/d)(1-1/X+\dots)$. At $X=1$ the two resistances are equal and $h$ is half of either limit.

**Student:** How far may I trust the corrected limits?

**Lecturer:** Compare them with the model's full formula. Since $(1-X)(1+X)=1-X^2$, the first has a relative error of $X^2$. In the same way the second has $1/X^2$. Without the corrections, the limits are too large by the fractions $X$ and $1/X$.

## Numbers for the gap

**Lecturer:** Take mesas of height 10 µm, a gas temperature of 300 K, a pressure of 1000 Pa and a molecular mass of 2.016 amu. The rest is a model of the gas and its walls. The assumed conductivity is 0.18 W/(m K), and the assumed accommodation coefficients are 0.3 at the wafer and 0.4 at the chuck. We also assume $\zeta=$ 2, a classical rotor without vibration.

**Student:** Then $a_{\rm eff}$ is 0.207, less than either coefficient.

**Lecturer:** Yes, and the model gives:

| Quantity | Value |
|---|---|
| $h_{\rm fm}$ | 918 W/(m² K) |
| $\kappa/d$ | 1.80 × 10⁴ W/(m² K) |
| $X$ | 0.0510 |
| $h$ | 874 W/(m² K) |
| $\ell$ | 40.6 µm |
| $g_1$ (wafer) | 115 µm |
| $g_2$ (chuck) | 81.1 µm |

Each jump length exceeds the gap height, so the walls limit the heat flow.

**Student:** If the gap is so thin, surely lower mesas help?

**Lecturer:** Differentiate the logarithm of $h$:

$$\frac{\partial\ln h}{\partial\ln p}=\frac1{1+X},\qquad \frac{\partial\ln h}{\partial\ln d}=-\frac X{1+X}.$$

Halving the mesa height multiplies $h$ by 1.02. Doubling the pressure multiplies it by 1.91.

## Is the crossover at a mean free path equal to the gap?

**Student:** I would have put the crossover at $\lambda=d$.

**Lecturer:** Let us test that. Define the mean free path from the viscosity $\mu$ by $\lambda=(\mu/p)\sqrt{\pi kT/(2m)}$, and let $\mathrm{Pr}=\mu c_p/\kappa$ be the Prandtl number, with $c_p=\gamma k/[(\gamma-1)m]$. Eliminating $\mu$ gives

$$\frac\lambda\ell=\eta,\qquad \eta=\mathrm{Pr}\,\frac{\gamma+1}{4\gamma},\qquad X=a_{\rm eff}\,\eta\,\frac d\lambda .$$

With an assumed Prandtl number of 0.7, $\eta$ is 0.300. At $\lambda=d$ we then have $X=$ 0.0621, well on the collisionless side. The crossover needs $\lambda=a_{\rm eff}\,\eta\,d$, which is 0.621 µm.

**Student:** So the rule "linear in $p$ for $\lambda\gg d$" is wrong?

**Lecturer:** It is sufficient. Both $a_{\rm eff}$ and $\eta$ are below one here, so $\lambda\gg d$ forces $X\ll1$. It is not necessary, because weak accommodation extends the linear range to shorter mean free paths. A pressure scan of the model shows this:

| $p$ (Pa) | $\lambda$ (µm) | $X$ | $h$ (W/(m² K)) |
|---|---|---|---|
| 100 | 122 | 0.00510 | 91.3 |
| 1000 | 12.2 | 0.0510 | 874 |
| 10000 | 1.22 | 0.510 | 6080 |
| 100000 | 0.122 | 5.10 | 1.50 × 10⁴ |

The crossover pressure is $p_*=\kappa/(a_{\rm eff}Cd)$, here 1.96 × 10⁴ Pa. If we allow a relative error of 0.01, the corrected linear law serves up to 1960 Pa, and the corrected saturation law serves from 1.96 × 10⁵ Pa upwards.

## Every parameter in turn

**Student:** Pressure is one knob. What about the others?

**Lecturer:** Let a subscript 0 mark the state at 1000 Pa, and vary one parameter at a time. For $p$, $d$, $\kappa$ and $m$ the remaining entries of the formula stay fixed. For $T$ we need a rule for $\kappa$. Take rigid molecules of fixed cross section $\sigma$, so that $\ell\propto kT/(p\sigma)$. Then $\kappa=Cp\,\ell\propto\sqrt{T/m}$ and $X\propto p/T$, with $\zeta$ and both accommodation coefficients held constant.

| Varied | Small values | Large values | Crossover |
|---|---|---|---|
| $p$ | $h_{\rm fm}(1-p/p_*)$ | $(\kappa/d)(1-p_*/p)$ | $p_*=p_0/X_0$ |
| $d$ | $h_{\rm fm}(1-d/d_*)$ | $(\kappa/d)(1-d_*/d)$ | $d_*=g_1+g_2$ |
| $\kappa$ | $(\kappa/d)(1-\kappa/\kappa_*)$ | $h_{\rm fm}(1-\kappa_*/\kappa)$ | $\kappa_*=h_{\rm fm}d$ |
| $m$ | $(\kappa/d)(1-\sqrt{m/m_*})$ | $h_{\rm fm}(1-\sqrt{m_*/m})$ | $m_*=X_0^2m_0$ |
| $T$ | $(\kappa/d)(1-T/T_*)$ | $h_{\rm fm}(1-T_*/T)$ | $T_*=X_0T_0$ |

In the model $d_*$ is 196 µm and $\kappa_*$ is 0.00918 W/(m K). The ratios $m_*/m_0$ and $T_*/T_0$ are 0.00260 and 0.0510.

**Student:** The mass row troubles me. If I change the gas, $\kappa$ changes too.

**Lecturer:** Then hold $\sigma$ instead of $\kappa$. Now $X$ does not contain $m$, both limits scale as $m^{-1/2}$, and so does $h$ at any pressure. The mass crossover belongs to the condition of fixed $\kappa$.

**Student:** Hotter molecules are faster. Should $h$ not rise with temperature?

**Lecturer:** At fixed pressure a hotter gas is also thinner. The rigid-molecule rule gives

$$\frac{\partial\ln h}{\partial\ln T}=\frac{X-1}{2(X+1)} .$$

The sign changes at $X=1$, so $h$ has a maximum in temperature at $T_*$. Our state has the slope −0.451, and there heating the gas lowers $h$.

## Surfaces and internal motion

**Student:** An accommodation coefficient cannot exceed one. Does it have a large regime at all?

**Lecturer:** It has an upper end. For small $a_1$,

$$h=Cp\,a_1\left(1-\frac{a_1}{a_{1*}}+\dots\right),\qquad \frac1{a_{1*}}=\frac1{a_2}-1+\frac d\ell .$$

At $a_1=a_{1*}$ the resistance due to $a_1$ equals all the rest. Near the upper end let $\varepsilon=1-a_1$, and let $h_1$ be the value at $a_1=1$. Then

$$h=h_1\left(1-\varepsilon\,\frac{h_1}{Cp}+\dots\right),\qquad \frac{1}{h_1}=\frac{1}{Cp}\left(\frac1{a_2}+\frac d\ell\right).$$

Exchange the indexes for the chuck. The model has $a_{1*}=$ 0.573 and $a_{2*}=$ 0.388. The wafer coefficient lies below its crossover, and the chuck coefficient lies above its own.

**Student:** So what would perfect surfaces buy?

**Lecturer:** With $a_1=a_2=1$ the same gas would give $h=Cp/(1+d/\ell)$, or 3560 W/(m² K). Far above $p_*$ the gain vanishes, because $\partial\ln h/\partial\ln a_{\rm eff}=1/(1+X)$.

**Student:** One parameter is left: $\gamma$.

**Lecturer:** Use $\zeta$, since $X\propto4+\zeta$ at fixed $\kappa$. Let $h_{(0)}$ and $X_{(0)}$ be the values at $\zeta=0$. For small $\zeta$,

$$h=h_{(0)}\left[1+\frac{\zeta}{4(1+X_{(0)})}+\dots\right].$$

For large $\zeta$, that is $\gamma\to1$, $h$ tends to $\kappa/d$ with the correction factor $1-1/X$. The crossover would need $\zeta=$ 114, against 2 in our model. If $\ell$ is held instead of $\kappa$, then $h\propto4+\zeta$ and there is no crossover.

## What the wafer feels

**Student:** Give me a temperature difference, not a coefficient.

**Lecturer:** Let the gas carry 10000 W/m². The model's total difference is 11.4 K, made of three parts:

- 6.38 K between the wafer and the mean gas temperature beside it
- 0.556 K across the gas
- 4.51 K between the mean gas temperature beside the chuck and the chuck face

The total is less than a twentieth of the gas temperature, in keeping with the linear premise.

**Student:** And the AlN itself? You treated its face as the end of the problem.

**Lecturer:** Put a plate of thickness $L=$ 5 mm between that face and a cooled base. With the compiled AlN conductivity of 285 W/(m K) (Ioffe Institute, 300 K), its resistance $L/\kappa_{\rm AlN}$ adds to $1/h$. For one-dimensional heat flow the plate adds the fraction 0.0153 of the gas resistance at 1000 Pa.

**Student:** Then I may forget it at any pressure?

**Lecturer:** No. As $p$ grows, the gas resistance falls towards $d/\kappa$, and the fraction rises towards

$$\frac{L\,\kappa}{\kappa_{\rm AlN}\,d},$$

which is 0.316 here. The coefficient from wafer to base then saturates at $1/(d/\kappa+L/\kappa_{\rm AlN})$, or 1.37 × 10⁴ W/(m² K), below the gas limit $\kappa/d$.